# The exchange-correlation hole sum rule at fractional electron number

## Definitions and statement

An open system with mean electron number $N=M+w$, where $M\ge 0$ is an integer and $0<w<1$, is described by a statistical operator $\hat\Gamma$ that commutes with the number operator $\hat N$. We use Hartree atomic units, a nonrelativistic spin-independent Hamiltonian, and densities summed over spin. In terms of the field operators, the density and the pair density are

$$
n(\mathbf r)=\langle\hat n(\mathbf r)\rangle=\sum_\sigma\langle\hat\psi_\sigma^\dagger(\mathbf r)\hat\psi_\sigma(\mathbf r)\rangle,\qquad
P(\mathbf r,\mathbf r')=\sum_{\sigma\sigma'}\langle\hat\psi_\sigma^\dagger(\mathbf r)\hat\psi_{\sigma'}^\dagger(\mathbf r')\hat\psi_{\sigma'}(\mathbf r')\hat\psi_\sigma(\mathbf r)\rangle. \tag{1}
$$

The pair density counts ordered pairs, so the electron repulsion is $\langle\hat V_{ee}\rangle=\tfrac12\iint P/|\mathbf r-\mathbf r'|\,d^3r\,d^3r'$.

The adiabatic connection scales the repulsion by a coupling constant $0\le\lambda\le1$ while the density is held fixed:

$$
F_\lambda[n]=\min_{\hat\Gamma\to n}\operatorname{Tr}\hat\Gamma\,(\hat T+\lambda\hat V_{ee}). \tag{2}
$$

We assume that the minimum is attained, choose a minimizer $\hat\Gamma_\lambda$, and call its pair density $P_\lambda$. At each point with $n(\mathbf r)>0$, the exchange-correlation hole $h_\lambda$ around an electron at $\mathbf r$ is defined by

$$
P_\lambda(\mathbf r,\mathbf r')=n(\mathbf r)\,\big[n(\mathbf r')+h_\lambda(\mathbf r,\mathbf r')\big]. \tag{3}
$$

The constraint in (2) does not involve $\lambda$, so the Hellmann–Feynman theorem gives $dF_\lambda/d\lambda=\operatorname{Tr}\hat\Gamma_\lambda\hat V_{ee}$. Integrating over $\lambda$ and subtracting the Hartree energy $E_H$, which is the contribution of the product $n(\mathbf r)n(\mathbf r')$ in (3), we obtain

$$
E_{xc}=F_1-F_0-E_H=\frac12\iint\frac{n(\mathbf r)\,\bar h(\mathbf r,\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad
\bar h=\int_0^1h_\lambda\,d\lambda. \tag{4}
$$

The quantities to be found are the hole sums

$$
S_\lambda(\mathbf r)=\int h_\lambda(\mathbf r,\mathbf r')\,d^3r',\qquad
\bar S(\mathbf r)=\int\bar h(\mathbf r,\mathbf r')\,d^3r'=\int_0^1S_\lambda(\mathbf r)\,d\lambda .
$$

We say that $\hat\Gamma_\lambda$ has the *two-sector form* if

$$
\hat\Gamma_\lambda=(1-w)\,\hat\Gamma_{M,\lambda}+w\,\hat\Gamma_{M+1,\lambda}, \tag{5}
$$

where $\hat\Gamma_{K,\lambda}$ is a normalized state, pure or mixed, of $K$ electrons with density $n_{K,\lambda}$. The total density is then

$$
n=(1-w)\,n_{M,\lambda}+w\,n_{M+1,\lambda}=n_{M,\lambda}+w\,\Delta_\lambda,\qquad
\Delta_\lambda\equiv n_{M+1,\lambda}-n_{M,\lambda}. \tag{6}
$$

The constraint fixes the weighted sum of the two densities and leaves their difference free to vary with $\lambda$, subject to $\int\Delta_\lambda\,d^3r=1$. For such ensembles the sum rule is

$$
\boxed{\;\int\bar h(\mathbf r,\mathbf r')\,d^3r'=-1+w(1-w)\int_0^1\frac{n_{M+1,\lambda}(\mathbf r)-n_{M,\lambda}(\mathbf r)}{n(\mathbf r)}\,d\lambda\;} \tag{7}
$$

## First derivation: counting pairs

This route takes (5) as its premise and integrates the pair density sector by sector. For a normalized antisymmetric wavefunction $\Psi$ of $K$ electrons, the definitions (1) become

$$
n_K(\mathbf r)=K\sum_{\text{spins}}\int|\Psi(\mathbf r,\mathbf r_2,\dots,\mathbf r_K)|^2\,d^3r_2\cdots d^3r_K,
$$

$$
P_K(\mathbf r,\mathbf r')=K(K-1)\sum_{\text{spins}}\int|\Psi(\mathbf r,\mathbf r',\mathbf r_3,\dots,\mathbf r_K)|^2\,d^3r_3\cdots d^3r_K .
$$

Integration of the second expression over $\mathbf r'$ reproduces the integral in the first. Comparison of the prefactors gives

$$
\int P_K(\mathbf r,\mathbf r')\,d^3r'=(K-1)\,n_K(\mathbf r). \tag{8}
$$

This relation is linear in the state, so it extends to any mixture of $K$-electron states. It also holds for $K=1$, where the pair density vanishes, and for the vacuum, where the density vanishes as well.

The pair density is an expectation value, so (5) implies $P_\lambda=(1-w)P_{M,\lambda}+wP_{M+1,\lambda}$. Applying (8) to each term and using (6),

$$
\int P_\lambda\,d^3r'=(1-w)(M-1)\,n_{M,\lambda}+wM\,n_{M+1,\lambda}=(M-1)\,n+w\,n_{M+1,\lambda}.
$$

By (3), the same integral equals $n\,[M+w+S_\lambda]$. Equating the two forms and dividing by $n$ removes $M$:

$$
S_\lambda(\mathbf r)=-1+p_\lambda(\mathbf r)-w,\qquad
p_\lambda(\mathbf r)\equiv\frac{w\,n_{M+1,\lambda}(\mathbf r)}{n(\mathbf r)}. \tag{9}
$$

By Bayes' theorem, $p_\lambda(\mathbf r)$ is the probability that the system holds $M+1$ electrons, given that an electron is found at $\mathbf r$. The mean number of other electrons under this condition is $M-1+p_\lambda$, and the hole sum is this number minus the unconditional mean $M+w$. The hole therefore departs from one missing electron to the extent that finding an electron at $\mathbf r$ changes the probabilities of the two sectors.

Equation (6) gives $n_{M+1,\lambda}-n=(1-w)\Delta_\lambda$. Hence $p_\lambda-w=w(n_{M+1,\lambda}-n)/n=w(1-w)\Delta_\lambda/n$, and

$$
S_\lambda(\mathbf r)=-1+w(1-w)\,\frac{\Delta_\lambda(\mathbf r)}{n(\mathbf r)}. \tag{10}
$$

Neither $w$ nor $n$ depends on $\lambda$. Integration of (10) from $\lambda=0$ to $1$ gives (7).

## Second derivation: response to the chemical potential

This route starts without (5). It expresses the hole sum as a thermodynamic derivative at finite temperature and then lets the temperature go to zero. Fix $\lambda$ and a local potential $v_\lambda$, and let

$$
\hat H_\lambda=\hat T+\lambda\hat V_{ee}+\int v_\lambda(\mathbf r)\,\hat n(\mathbf r)\,d^3r .
$$

The electrons are confined to a finite enclosure, so that the spectrum is discrete. At inverse temperature $\beta$ and chemical potential $\mu$ their state is

$$
\hat\Gamma^\beta=\frac{e^{-\beta(\hat H_\lambda-\mu\hat N)}}{\Xi},\qquad
\Xi=\operatorname{Tr}e^{-\beta(\hat H_\lambda-\mu\hat N)} .
$$

Its density $n^\beta$ and its pair density define a hole $h^\beta$, as in (3), with sum $S^\beta$.

### The hole sum as a fluctuation

The anticommutation relations of the field operators give $\langle\hat n(\mathbf r)\hat n(\mathbf r')\rangle=P(\mathbf r,\mathbf r')+n(\mathbf r)\delta(\mathbf r-\mathbf r')$. The density correlation function is therefore

$$
\langle\hat n(\mathbf r)\hat n(\mathbf r')\rangle-n^\beta(\mathbf r)\,n^\beta(\mathbf r')=n^\beta(\mathbf r)\big[\delta(\mathbf r-\mathbf r')+h^\beta(\mathbf r,\mathbf r')\big].
$$

Integration over $\mathbf r'$ turns $\hat n(\mathbf r')$ into $\hat N$:

$$
\langle\hat n(\mathbf r)\hat N\rangle-n^\beta(\mathbf r)\langle\hat N\rangle=n^\beta(\mathbf r)\big[1+S^\beta(\mathbf r)\big]. \tag{11}
$$

### The fluctuation as a response

Since $\hat N$ commutes with $\hat H_\lambda$, differentiating the exponential in $\hat\Gamma^\beta$ with respect to $\mu$ multiplies it by $\beta\hat N$, and $\partial\Xi/\partial\mu=\beta\langle\hat N\rangle\Xi$. It follows that $\partial n^\beta/\partial\mu$ is $\beta$ times the left side of (11). Thus

$$
S^\beta(\mathbf r)=-1+\frac{1}{\beta\,n^\beta(\mathbf r)}\left(\frac{\partial n^\beta(\mathbf r)}{\partial\mu}\right)_{\beta,\,v_\lambda}. \tag{12}
$$

The derivative is taken at fixed potential, and the pair density no longer appears.

### The zero-temperature limit

Let $E_{Ka}$ be the eigenvalues of $\hat H_\lambda$ with $K$ electrons and $n_{Ka}$ the densities of the eigenstates. Call the lowest of these eigenvalues $E_K$ and its degeneracy $g_K$. Put $\mu_0=E_{M+1}-E_M$ and assume

$$
E_K-E_M>\mu_0\,(K-M)\qquad\text{for }K\ne M,\ M+1. \tag{13}
$$

This condition holds if $E_K$ is strictly convex in $K$. It implies that the energies $\epsilon_{Ka}=E_{Ka}-E_M-\mu_0(K-M)$ vanish for the ground states with $M$ and $M+1$ electrons and are positive for all other states.

Write $\mu=\mu_0+x/\beta$, so that $\beta^{-1}\partial/\partial\mu=\partial/\partial x$. After a common factor is cancelled, the density is

$$
n^\beta(\mathbf r)=\frac{\sum_{Ka}n_{Ka}(\mathbf r)\,e^{-\beta\epsilon_{Ka}+x(K-M)}}{\sum_{Ka}e^{-\beta\epsilon_{Ka}+x(K-M)}} .
$$

We assume that both sums, and the sums with an extra factor $K$, converge at some $\beta$ for all $x$. No term grows when $\beta$ increases. By dominated convergence, the limit $\beta\to\infty$ at fixed $x$ may then be taken term by term, in the sums, in their $x$ derivatives and in the integral of the pair density. The terms with $\epsilon_{Ka}>0$ drop out, leaving

$$
n^\infty(\mathbf r)=n_{M,\lambda}(\mathbf r)+W(x)\,\Delta_\lambda(\mathbf r),\qquad
W(x)=\frac{1}{1+(g_M/g_{M+1})\,e^{-x}}. \tag{14}
$$

Here $n_{K,\lambda}$ is the density averaged with equal weights over the $g_K$ ground states. The mean electron number is $M+W(x)$, and it equals $M+w$ at $x=\ln\{g_Mw/[g_{M+1}(1-w)]\}$.

The two densities in (14) do not depend on $x$, and the Fermi function obeys $dW/dx=W(1-W)$. At the chosen $x$, equation (12) therefore becomes

$$
S^\infty(\mathbf r)=-1+w(1-w)\,\frac{\Delta_\lambda(\mathbf r)}{n^\infty(\mathbf r)}. \tag{15}
$$

Integrating (11) over $\mathbf r$ and inserting (15) identifies the factor $w(1-w)$ as the variance $\langle\hat N^2\rangle-\langle\hat N\rangle^2$.

### Return to the adiabatic connection

The limiting state consists of eigenstates with $\epsilon_{Ka}=0$, so it minimizes $\langle\hat H_\lambda-\mu_0\hat N\rangle$ among all ensembles. Ensembles that share its density have the same potential energy in $v_\lambda$ and the same $\langle\hat N\rangle$. Among them it therefore minimizes $\langle\hat T+\lambda\hat V_{ee}\rangle$.

Assume now that for each $0<\lambda\le1$ the potential $v_\lambda$ can be chosen so that $n^\infty$ is the prescribed density $n$. The limiting state is then a minimizer of (2), and we take it as $\hat\Gamma_\lambda$. With $S^\infty=S_\lambda$, integration of (15) over $\lambda$ gives (7).

## What each route assumes

Both routes use the definition (3), a reference point with $n(\mathbf r)>0$, and a density that is the same at every coupling. Their other premises differ.

| | Counting pairs | Response to $\mu$ |
|---|---|---|
| Two-sector form (5) | premise | derived from (13) |
| Local potential $v_\lambda$ | not needed | must exist and yield $n$ |
| States within a sector | any normalized states | ground states, equally weighted |
| Confinement | not needed | finite enclosure, convergent thermal sums |
| Intermediate result | conditional probability (9) | finite-temperature rule (12) |

**The counting route** uses normalization and linearity and makes no reference to a Hamiltonian. The minimum property of $\hat\Gamma_\lambda$ enters through (4), which connects the hole to the energy. This route cannot decide which sectors are occupied. For arbitrary sector weights $c_K$, equation (8) gives

$$
n\,(1+S_\lambda)=\sum_Kc_K\,(K-N)\,n_{K,\lambda},
$$

and the step from this expression to (10) uses the premise $c_M=1-w$, $c_{M+1}=w$.

**The response route** obtains these weights from the spectrum, and so depends on the strict inequality (13). That inequality fails at $\lambda=0$ when $M$ electrons fill closed shells and the next level is a single spatial orbital $\phi$. The two spin states of $\phi$ have the same energy, so $E_{M+2}-E_{M+1}=E_{M+1}-E_M$. In the thermal state each of them has a Fermi occupation that tends to $w/2$, and (12) gives

$$
n\,(1+S^\infty)=2\,\frac w2\Big(1-\frac w2\Big)|\phi|^2=w\Big(1-\frac w2\Big)|\phi|^2 .
$$

The two-sector ensemble gives $w(1-w)|\phi|^2$ instead. The two ensembles have the same density and kinetic energy, so both minimize (2) at $\lambda=0$, but their holes differ. A single value of $\lambda$ does not affect the integral in (7), which is why (13) is required for $0<\lambda\le1$ and not at the endpoint. At $\lambda=0$ we adopt the two-sector ensemble.

## Consequences

**Integer limits and bounds.** For $w=0$ or $w=1$ the state lies in one sector, and (8) gives a hole sum of $-1$. For fractional $N$, the probability in (9) lies between 0 and 1, so

$$
-1-w\;\le\;\bar S(\mathbf r)\;\le\;-w. \tag{16}
$$

**Less than one electron.** For $M=0$ the two-sector form can be established directly. The kinetic energy of any ensemble is at least the von Weizsäcker value $\tfrac12\int|\nabla\sqrt n|^2d^3r$, and its repulsion energy is nonnegative. The mixture of the vacuum, with weight $1-w$, and one electron in the orbital $\sqrt{n/w}$, with weight $w$, attains both bounds and so minimizes (2) at every $\lambda$. It has $n_{0,\lambda}=0$ and $\Delta_\lambda=n/w$, and (7) reduces to

$$
\bar S(\mathbf r)=-1+(1-w)=-w\qquad(0<N=w<1). \tag{17}
$$

This agrees with (3): the pair density is zero, so $\bar h(\mathbf r,\mathbf r')=-n(\mathbf r')$, which integrates to $-w$. By (4), $E_{xc}=-E_H$, and the hole cancels the self-repulsion of the fractional electron.

**Regional averages.** Let a region $D$ hold $N_D=\int_Dn\,d^3r$ electrons. The density-weighted average of (7) over reference points in $D$ is

$$
\langle\bar S\rangle_D=\frac1{N_D}\int_Dn\,\bar S\,d^3r=-1+w(1-w)\frac{Q_D}{N_D},\qquad
Q_D=\int_0^1d\lambda\int_D\Delta_\lambda\,d^3r. \tag{18}
$$

For all of space $Q_D=1$, and the average is $-1+w(1-w)/N$ whatever the shape of the density. A hole that integrates to $-1$ at every reference point is therefore incompatible with (5) at fractional $N$.

**Exchange and correlation.** Let the two Kohn–Sham states at $\lambda=0$ be determinants that differ by one occupied spin orbital with spatial part $\phi$, so that $\Delta_0=|\phi|^2$. Define the exchange hole as $h_x=h_0$ and the correlation hole as $h_c=\bar h-h_0$. Their sums are

$$
S_x=-1+w(1-w)\frac{|\phi|^2}{n},\qquad
S_c=\frac{w(1-w)}{n}\int_0^1(\Delta_\lambda-\Delta_0)\,d\lambda. \tag{19}
$$

Every $\Delta_\lambda$ integrates to one, so $\int nS_c\,d^3r=0$. At a given point, $S_c$ vanishes if the coupling average of $\Delta_\lambda$ equals $\Delta_0$ there.

## Lithium with 2.5 electrons

Take nuclear charge $Z=3$, $M=2$ and $w$ = 0.5, a mixture of Li⁺ and Li, with (5) as a premise at every coupling. By (18), the hole sum averaged over the whole atom is -0.900.

### A model density

To divide this average between core and valence, we define a model density through the Kohn–Sham potential

$$
v_s(r)=-\frac{Z\eta}{e^{\eta r}-1},
$$

with an assumed screening constant $\eta$ = 0.9 bohr⁻¹. The numbers that follow belong to this model. Write the s orbitals as $\phi_i=u_i/(\sqrt{4\pi}\,r)$, with

$$
u_1=A_1e^{-\kappa_1r}(1-e^{-\eta r}),\qquad
u_2=A_2e^{-\kappa_2r}(1-e^{-\eta r})(1-b\,e^{-\eta r}).
$$

Substituting into $-\tfrac12u_i''+v_su_i=-\tfrac12\kappa_i^2u_i$ and matching powers of $e^{-\eta r}$ gives

$$
\kappa_1=Z-\frac\eta2,\qquad\kappa_2=\frac Z2-\eta,\qquad b=\frac{Z+\eta}{Z-\eta}.
$$

The condition $\int_0^\infty u_i^2\,dr=1$ fixes

$$
A_1^2=\frac{Z(4Z^2-\eta^2)}{\eta^2},\qquad
A_2^2=\frac{Z(Z-\eta)^2(Z^2-4\eta^2)}{8\eta^4}.
$$

The function $u_1$ has no node and $u_2$ has one, at $r_0=(\ln b)/\eta$, so they are the 1s and 2s states. Because $s/(e^s-1)$ is convex in $s$, the Laplacian $\nabla^2v_s=(rv_s)''/r$ is negative for $r>0$. Under this condition the Grosse–Martin level-ordering theorem places 2s below 2p. The Kohn–Sham states are thus $1s^2$ and $1s^22s$, and $n=2\phi_1^2+w\phi_2^2$.

### The exchange hole

Let a prime on an orbital denote its value at $\mathbf r'$. For either spin of the 2s electron, the two determinants have the pair densities

$$
P_2=2\phi_1^2\phi_1'^2,\qquad
P_3=P_2+2\phi_1^2\phi_2'^2+2\phi_2^2\phi_1'^2-2\phi_1\phi_2\phi_1'\phi_2' .
$$

Inserting $(1-w)P_2+wP_3$ into (3) gives

$$
h_x(\mathbf r,\mathbf r')=-\frac{(\phi_1\phi_1'+w\,\phi_2\phi_2')^2+(\phi_1\phi_1')^2}{n(\mathbf r)} .
$$

By orthonormality its integral over $\mathbf r'$ is

$$
S_x(r)=-\frac{2\phi_1^2+w^2\phi_2^2}{n}=-1+(1-w)\,y(r),\qquad y=\frac{w\phi_2^2}{n}, \tag{20}
$$

in agreement with (19). Here $y$ is the 2s share of the local density. It can be written as $y=w\rho^2/(2+w\rho^2)$, with

$$
\rho=\frac{\phi_2}{\phi_1}=\frac{A_2}{A_1}\,e^{(\kappa_1-\kappa_2)r}\,(1-b\,e^{-\eta r}).
$$

The derivative $d\rho/dr=(A_2/A_1)(\kappa_1-\kappa_2)\,e^{(\kappa_1-\kappa_2)r}(1-e^{-\eta r})$ is positive. The share $y$ therefore falls from a value below 1/2 at the nucleus to zero at $r_0$, and then rises toward one. It passes through 1/2 at a single radius $r_c$, which we take as the boundary between core and valence.

| $r$ (bohr) | 2s share $y$ | Probability $p_0$ from (9) | Hole sum $S_x$ |
|---|---|---|---|
| 0 | 0.0201 | 0.5100 | -0.9900 |
| $r_0$ = 0.688 | 0 | 0.5 | −1 |
| 1 | 0.0762 | 0.5381 | -0.9619 |
| $r_c$ = 1.34 | 0.5000 | 0.7500 | -0.7500 |
| 2 | 0.9703 | 0.9851 | -0.5149 |
| 3 | 0.9996 | 0.9998 | -0.5002 |

At the node the two sectors have equal densities. Finding an electron there leaves their probabilities unchanged, and the hole holds one full electron. As $r\to\infty$, an electron that is found belongs to the three-electron state with a probability that tends to one, and $S_x\to-w$. This is the upper bound in (16) and the value (17) for an isolated fraction of an electron.

With the orbitals held fixed, the limits $r\to\infty$ and $w\to0^+$ do not commute. Taking $r\to\infty$ first gives a hole sum that tends to 0, while taking $w\to0^+$ first gives $-1$ at every radius. The hole sum thus approaches its value at integer electron number nonuniformly in space.

### Core against valence

The core, $r<r_c$, holds $N_{\rm core}$ = 2.023 electrons and the valence region holds $N_{\rm val}$ = 0.477. The part of the 2s orbital inside the core is $q=\int_0^{r_c}u_2^2\,dr$ = 0.1084, which is the value of $\int_{\rm core}\Delta_\lambda\,d^3r$ at $\lambda=0$.

Since $Q_{\rm core}+Q_{\rm val}=1$, the interaction enters the two regional averages through one number, $t=q-Q_{\rm core}$. It is the coupling-averaged amount of $\Delta_\lambda$ that the interaction moves from the core to the valence region. Equation (18) becomes

$$
\langle\bar S\rangle_{\rm core}=-1+w(1-w)\frac{q-t}{N_{\rm core}},\qquad
\langle\bar S\rangle_{\rm val}=-1+w(1-w)\frac{1-q+t}{N_{\rm val}}. \tag{21}
$$

Setting $t=0$ gives the exchange values, and the terms proportional to $t$ are the correlation values. The upper bound in (16), applied to the valence region, requires $t\le N_{\rm val}/w-(1-q)$ = 0.062. For an assumed transfer $t$ = 0.02, which satisfies this bound, the averages are as follows.

| Region | Electrons | Exchange | Correlation | Coupling-averaged total |
|---|---|---|---|---|
| Core | 2.023 | -0.9866 | -0.0025 | -0.9891 |
| Valence | 0.477 | -0.5326 | 0.0105 | -0.5222 |
| Whole atom | 2.500 | -0.9000 | 0 | -0.9000 |

For any nonzero $t$ the two correlation sums have opposite signs, and the valence one is larger in magnitude by the factor $N_{\rm core}/N_{\rm val}$ = 4.24. They cancel in the average over the atom. The total departure from the integer rule, $\int n\,(1+\bar S)\,d^3r=w(1-w)$ = 0.25, is fixed by the variance of the electron number. The valence region carries the fraction $1-q+t$ = 0.912 of this departure while holding the fraction 0.191 of the electrons.